# Spin–orbit and scalar relativistic effects on proton shielding in hydrogen halides: verification in Python

```python
# Proton shielding in HF, HCl, HBr, HI (Hartree-Fock, atomic units, results in ppm).
# Result under test: sigma = sigma_NR + D_SR + D_SO; the scalar relativistic change D_SR
# is small, the spin-orbit change D_SO (mainly Fermi contact, FC) dominates for HBr, HI.
# sigma_kk = d2E/dB_k dm_k, pi = p + A_B + A_m, A_B = B x r_O/2, A_m = mu x r_H/r_H^3,
# mu = alpha^2 m.  NR: V+T+Y+Y^+.  SR / 2c: one-electron X2C of the magnetically balanced
# Dirac matrix without / with Pauli matrices; T=(s.pi_B)^2/2, W=s.pi_B V s.pi_B,
# Y=s.A_m s.pi_B/2.  hB, hm, hBm: operator derivatives.  SD: spin-dipolar term.
# Direction 0 (x) is perpendicular to the bond, direction 2 (z) is along it.
import itertools
import numpy as np
from scipy.linalg import eigh
from scipy.constants import fine_structure as alpha, physical_constants
from pyscf import gto, scf, ao2mo
from pyscf.x2c import x2c, sfx2c1e

scf.hf.MUTE_CHKFILE = True
c = 1 / alpha
PPM = alpha**2 * 1e6
EV = physical_constants['Hartree energy in eV'][0]
sig = np.array([[[1, 0], [0, 1]], [[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]], complex)
I2 = np.eye(2)
levi = np.zeros((3, 3, 3))
for a_, b_, k_ in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[a_, b_, k_], levi[b_, a_, k_] = 1, -1
B_OP, MU_OP, B_SCF = 0.03, 1e-3, 2e-3
# bond length (angstrom); (smallest exponent, count) for s, p, d with ratio 3.3
DATA = {'F': (0.92, [(0.25, 10), (0.17, 6), (0.35, 4)]),
        'Cl': (1.27, [(0.14, 12), (0.11, 8), (0.22, 3)]),
        'Br': (1.41, [(0.12, 13), (0.09, 9), (0.40, 5)]),
        'I': (1.61, [(0.10, 14), (0.08, 10), (0.28, 6)])}
H_BASIS = [(0, 0.09 * 4.5**k) for k in range(6)] + [(1, 0.35), (1, 1.4)]
dag = lambda m: m.conj().T
trace = lambda x, y: np.einsum('ij,ji', x, y).real


def build(sym):
    r, spec = DATA[sym]
    prim = {sym: [(l, e * 3.3**k) for l, (e, n) in enumerate(spec) for k in range(n)], 'H': H_BASIS}
    wide = {s: sorted({(m, e) for l, e in p for m in (l - 1, l, l + 1) if m >= 0}) for s, p in prim.items()}
    fmt = lambda d: {s: [[l, [e, 1.0]] for l, e in p] for s, p in d.items()}
    atom = [[sym, (0, 0, 0)], ['H', (0, 0, r)]]
    return (gto.M(atom=atom, basis=fmt(prim), verbose=0),
            gto.M(atom=atom, basis=fmt(wide), cart=True, verbose=0))


def spin_sum(M, spin):
    scalar = M[0][0] + M[1][1] + M[2][2]
    if not spin:
        return scalar
    out = np.kron(sig[0], scalar)
    for a, b, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
        out = out + np.kron(sig[k + 1], 1j * (M[a][b] - M[b][a]))
    return out


class OneElectron:
    """chi, grad chi and r chi are expanded exactly in Cartesian Gaussians of l-1, l, l+1."""
    def __init__(self, mol, aux, origin):
        self.S, self.V = aux.intor('int1e_ovlp'), aux.intor('int1e_nuc')
        ip = aux.intor('int1e_ipovlp')
        with aux.with_common_origin(origin):
            r = aux.intor('int1e_r')
        with aux.with_rinv_origin(aux.atom_coord(1)):
            e = aux.intor('int1e_iprinv')
        la, lm = aux.ao_loc_nr(), mol.ao_loc_nr()
        where = {(aux.bas_atom(i), aux.bas_angular(i), float(aux.bas_exp(i)[0])):
                 np.arange(la[i], la[i + 1]) for i in range(aux.nbas)}
        blocks = []
        for i in range(mol.nbas):
            at, l, ex = mol.bas_atom(i), mol.bas_angular(i), float(mol.bas_exp(i)[0])
            idx = np.concatenate([where[(at, m, ex)] for m in (l - 1, l, l + 1) if m >= 0])
            blocks.append((idx, slice(lm[i], lm[i + 1])))

        def project(rhs):
            out = np.zeros_like(rhs)
            for idx, sl in blocks:
                out[idx, sl] = np.linalg.solve(self.S[np.ix_(idx, idx)], rhs[idx, sl])
            return out
        U = project(gto.intor_cross('int1e_ovlp', aux, mol))
        s, t = mol.intor('int1e_ovlp'), mol.intor('int1e_kin')
        self.t, K = eigh(t, s)                 # orthonormal basis that diagonalizes T
        self.Kinv = K.T @ s
        self.P = [project(ip[a].T @ U) @ K for a in range(3)]
        self.R = [project(r[a] @ U) @ K for a in range(3)]
        U = U @ K
        self.UE = [U.T @ (e[a] + e[a].T) for a in range(3)]     # r_H/r_H^3
        self.Vn = U.T @ self.V @ U
        kin = 0.5 * sum(p.T @ self.S @ p for p in self.P)
        assert np.allclose(kin, np.diag(self.t), rtol=1e-7, atol=1e-9 * self.t.max())

    def tensors(self, k, B):
        Pi = [-1j * self.P[a] + 0.5 * B * sum(levi[a, k, d] * self.R[d] for d in range(3)) for a in range(3)]
        UA = [sum(levi[a, k, d] * self.UE[d] for d in range(3)) for a in range(3)]
        SP, VP = [self.S @ p for p in Pi], [self.V @ p for p in Pi]
        return ([[0.5 * dag(Pi[a]) @ SP[b] for b in range(3)] for a in range(3)],
                [[dag(Pi[a]) @ VP[b] for b in range(3)] for a in range(3)],
                [[0.5 * UA[a] @ Pi[b] for b in range(3)] for a in range(3)])

    def ham(self, M, mu, rel, spin):
        T, W, Y = (spin_sum(m, spin) for m in M)
        Vn = np.kron(I2, self.Vn) if spin else self.Vn
        if not rel:
            return Vn + T + mu * (Y + dag(Y))
        n = len(Vn)
        d = np.tile(c * np.sqrt(2 / self.t), 2 if spin else 1)
        L, Z = (T + mu * Y) * d, np.zeros((n, n))
        h = np.block([[Vn, L], [dag(L), d[:, None] * (W / (4 * c * c) - T) * d]])
        s = np.block([[np.eye(n), Z], [Z, d[:, None] * T * d / (2 * c * c)]])
        e, v = eigh(h, s)
        CL = v[:n, n:]
        w, u = np.linalg.eigh(CL @ dag(CL))
        Q = (u / np.sqrt(w)) @ dag(u) @ CL
        return (Q * e[n:]) @ dag(Q)

    def derivs(self, M, rel, spin):
        hp, hn = self.ham(M, MU_OP, rel, spin), self.ham(M, -MU_OP, rel, spin)
        sy = np.kron(sig[2], np.eye(len(self.t)))
        rev = (lambda h: sy @ h.conj() @ sy) if spin else np.conj   # time reversal
        op, on = (hp - rev(hp)) / 2, (hn - rev(hn)) / 2
        return ((op + on) / (2 * B_OP), (op - on) / (2 * MU_OP),
                ((hp - op) - (hn - on)) / (2 * B_OP * MU_OP))


def rhf(mol, eri, h, dm0=None):
    mf = scf.RHF(mol)
    mf._eri, mf.get_hcore, mf.conv_tol = eri, (lambda *a: h), 1e-10
    mf.kernel(dm0=dm0)
    assert mf.converged
    return mf


def scalar_shielding(mf, eri, one, ops):
    """All-electron coupled perturbed RHF.  Returns perp, par, isotropic diamagnetic and
    parallel paramagnetic terms (ppm), and the largest occupied-virtual element of hB_z (au)."""
    C, e, no = mf.mo_coeff, mf.mo_energy, mf.mol.nelectron // 2
    X = one.Kinv @ C
    mo = {k: [X.T @ h @ X for h in ops[k]] for k in ops}
    Co, Cv, gap = C[:, :no], C[:, no:], e[no:, None] - e[None, :no]

    def hess(u):
        p = 2 * Cv @ u @ Co.T
        vk = scf.hf.dot_eri_dm(eri, p - p.T, hermi=0, with_j=False)[1]
        return gap * u - 0.5 * Cv.T @ vk @ Co

    def paramagnetic(k):
        res = -mo[k][0].imag[no:, :no]
        u = np.zeros_like(res)
        z = res / gap
        p, rz = z, np.sum(res * z)
        for _ in range(50):                    # preconditioned conjugate gradients
            if abs(res).max() < 1e-6:
                break
            Ap = hess(p)
            step = rz / np.sum(p * Ap)
            u, res = u + step * p, res - step * Ap
            z = res / gap
            new = np.sum(res * z)
            p, rz = z + new / rz * p, new
        assert abs(res).max() < 1e-6
        P1 = np.zeros((len(e), len(e)), complex)
        P1[no:, :no], P1[:no, no:] = 2j * u, -2j * u.T
        return PPM * trace(mo[k][1], P1)
    dia = {k: 2 * PPM * np.trace(mo[k][2][:no, :no]).real for k in mo}
    para = {k: paramagnetic(k) for k in mo}
    return (dia[0] + para[0], dia[2] + para[2], (2 * dia[0] + dia[2]) / 3, para[2],
            abs(mo[2][0][no:, :no]).max())


def ghf(hs, n, no, act, g):
    """Two-component SCF; hs are scalar Fock + perturbations, g acts on the density change."""
    m = g.shape[0]
    vj = g.reshape(m * m, m * m)
    vk = np.ascontiguousarray(g.transpose(0, 3, 1, 2)).reshape(m * m, m * m)
    D0 = np.kron(sig[0], np.diag(1.0 * (np.arange(n) < no)))
    D, done, hist = [D0] * len(hs), [False] * len(hs), [([], []) for _ in hs]
    for _ in range(60):
        Dk = np.array([0.5 * np.einsum('kts,sptq->kpq', sig, (d - D0).reshape(2, n, 2, n)[:, act, :, act]) for d in D])
        K = ((Dk.real + Dk.imag).reshape(-1, m * m) @ vk).reshape(-1, 4, m, m)
        Kt = K.transpose(0, 1, 3, 2)
        G = -((K + Kt) / 2 + 1j * (K - Kt) / 2)
        G[:, 0] += (2 * Dk[:, 0].real.reshape(-1, m * m) @ vj).reshape(-1, m, m)
        for i, h in enumerate(hs):
            if done[i]:
                continue
            F = h.copy().reshape(2, n, 2, n)
            F[:, act, :, act] += np.einsum('kst,kpq->sptq', sig, G[i])
            F = F.reshape(2 * n, 2 * n)
            err = F @ D[i]
            err = err - dag(err)
            if abs(err).max() < 1e-8:
                done[i] = True
                continue
            Fs, Es = hist[i]
            Fs.append(F)
            Es.append(err.ravel())
            del Fs[:-8], Es[:-8]
            Em = np.array(Es)
            Bm = (Em.conj() @ Em.T).real
            sc = 1 / np.sqrt(np.diag(Bm))
            w = sc * np.linalg.lstsq(Bm * np.outer(sc, sc), sc, rcond=1e-13)[0]
            v = np.linalg.eigh(sum(x * f for x, f in zip(w / w.sum(), Fs)))[1][:, :2 * no]
            D[i] = v @ dag(v)
        if all(done):
            return D
    raise AssertionError('GHF not converged')


def third_order(e2, o, v, ops):
    gap = e2[v][:, None] - e2[o][None, :]
    tot = 0
    for X, Y, Z in itertools.permutations(ops):
        ux, uy, uz = (m[np.ix_(v, o)] / gap for m in (X, Y, Z))
        tot += np.trace(dag(ux) @ Y[np.ix_(v, v)] @ uz) - np.trace(dag(ux) @ uy @ Z[np.ix_(o, o)])
    return tot.real


iso = lambda x, z: (2 * x + z) / 3
print(f'c = {c:.6f} au; alpha^2*1e6 = {PPM:.4f} ppm; SCF field B = {B_SCF} au')
out = {}
for sym in DATA:
    mol, aux = build(sym)
    n, no = mol.nao, mol.nelectron // 2
    one = OneElectron(mol, aux, mol.atom_coord(0))
    M0, M = one.tensors(0, 0.0), {k: one.tensors(k, B_OP) for k in (0, 2)}
    h_sf, h_2c = one.ham(M0, 0, True, False).real, one.ham(M0, 0, True, True)
    nr, sf = ({k: one.derivs(M[k], rel, False) for k in M} for rel in (False, True))
    nr2, tc = ({k: one.derivs(M[k], rel, True) for k in M} for rel in (False, True))
    eri = mol.intor('int2e', aosym='s8')
    mf_nr = rhf(mol, eri, mol.intor('int1e_kin') + mol.intor('int1e_nuc'))
    mf = rhf(mol, eri, one.Kinv.T @ h_sf @ one.Kinv, mf_nr.make_rdm1())
    s_nr, s_sr = scalar_shielding(mf_nr, eri, one, nr), scalar_shielding(mf, eri, one, sf)
    assert s_nr[4] < 1e-4                      # L_z/2 has no occupied-virtual block
    assert abs(sf[2][0] @ nr[2][0] - nr[2][0] @ sf[2][0]).max() < 1e-5   # scalar hB_z commutes with L_z
    with mol.with_rinv_origin(mol.atom_coord(1)):
        ez = mol.intor('int1e_iprinv')[2]
        lamb = mol.intor('int1e_rinv') + mol.atom_coord(1)[2] * (ez + ez.T)
    assert abs(PPM * trace(lamb, mf_nr.make_rdm1()) / 3 - s_nr[2]) < 1e-3
    C, e = mf.mo_coeff, mf.mo_energy
    X2, K2, C2 = np.kron(I2, one.Kinv @ C), np.kron(I2, one.Kinv), np.kron(I2, C)
    to_mo = lambda h: X2.T @ h @ X2
    q, loc = np.zeros(n), mol.ao_loc_nr()
    for i in range(mol.nbas):                  # screened-nuclear spin-orbit factors
        Zi = mol.atom_charge(mol.bas_atom(i))
        Qi = max(x for x in (0, 2, 10)[:mol.bas_angular(i) + 1] if x < Zi)
        q[loc[i]:loc[i + 1]] = np.sqrt(Qi / Zi)
    bare = h_2c - np.kron(I2, h_sf)
    h_so = C2.T @ ((K2.T @ bare @ K2) * (1 - np.outer(np.tile(q, 2), np.tile(q, 2)))) @ C2
    ao_h = mol.eval_gto('GTOval', mol.atom_coord(1)[None, :])[0]
    delta = np.outer(ao_h @ C, ao_h @ C)
    spin_part = lambda h: h - np.kron(I2, (h[:n, :n] + h[n:, n:]) / 2)
    fc = {k: 4 * np.pi / 3 * np.kron(sig[k + 1], delta) for k in M}
    hfs = {k: to_mo(spin_part(nr2[k][1])) for k in M}
    full = {k: [to_mo(h) for h in tc[k]] for k in M}
    pauli = {k: [to_mo(np.kron(I2, h)) for h in sf[k]] for k in M}
    for k in M:
        pauli[k][0] = pauli[k][0] + 0.5 * np.kron(sig[k + 1], np.eye(n))
        pauli[k][1] = pauli[k][1] + hfs[k]
    e2 = np.tile(e, 2)
    F0 = np.diag(e2).astype(complex)
    act = slice(int(np.sum(e < -4.0)), int(np.sum(e < 500.0)))
    m = act.stop - act.start
    g = ao2mo.restore(1, ao2mo.incore.full(eri, np.ascontiguousarray(C[:, act])), m)
    hs = [F0 + B_SCF * pauli[k][0] for k in M] + [F0 + h_so + B_SCF * full[k][0] for k in M]
    if sym == 'I':
        hs += [F0 + h_so + B_SCF * pauli[k][0] for k in M]
    D = ghf(hs, n, no, act, g)
    shield = lambda d, ops: PPM * (trace(d, ops[2]) + trace(d, ops[1]) / B_SCF)
    part = lambda d, h: PPM * trace(d, h) / B_SCF
    ref_x, ref_z = shield(D[0], pauli[0]), shield(D[1], pauli[2])
    # finite field with the restricted response window against the all-electron response
    assert abs(ref_x - s_sr[0]) < 0.2 and abs(ref_z - s_sr[1]) < 0.2
    for d, k in ((D[0], 0), (D[1], 2)):        # no spin-orbit coupling: no FC or SD shielding
        assert abs(part(d, fc[k])) < 2e-3 and abs(part(d, hfs[k])) < 2e-3
    so_x, so_z = shield(D[2], full[0]) - ref_x, shield(D[3], full[2]) - ref_z
    fc_iso = iso(part(D[2], fc[0]), part(D[3], fc[2]))
    sd_iso = iso(part(D[2], hfs[0]), part(D[3], hfs[2])) - fc_iso
    o, v = np.r_[0:no, n:n + no], np.r_[no:n, n + no:2 * n]

    def uncoupled(lam):
        vec = np.linalg.eigh(F0 + lam * h_so + B_SCF * pauli[0][0])[1][:, :2 * no]
        return part(vec @ dag(vec), pauli[0][1])
    sos = PPM * third_order(e2, o, v, (pauli[0][0], h_so, pauli[0][1]))
    fd = (uncoupled(0.1) - uncoupled(-0.1)) / 0.2
    assert abs(sos - fd) < 5e-3 * abs(sos) + 2e-3
    assert abs(PPM * third_order(e2, o, v, (pauli[2][0], h_so, fc[2]))) < 1e-3
    lev = np.linalg.eigvalsh(F0 + h_so)[2 * no - 4:2 * no]
    r = dict(nr=iso(*s_nr[:2]), sr=iso(*s_sr[:2]), so=iso(so_x, so_z), x=so_x, z=so_z, fc=fc_iso)
    out[sym] = r
    print(f'H{sym}: R = {DATA[sym][0]} angstrom, {n} basis functions, {m} response orbitals')
    print(f' NR perp {s_nr[0]:.2f} par {s_nr[1]:.2f} iso {r["nr"]:.2f} ppm')
    print(f' SR perp {s_sr[0]:.2f} par {s_sr[1]:.2f} iso {r["sr"]:.2f} ppm; '
          f'finite field perp {ref_x:.2f} par {ref_z:.2f} ppm')
    print(f' SR parallel paramagnetic {s_sr[3]:.3f} ppm; largest occ-virt hB_z element {s_sr[4]:.1e} au')
    print(f' 2c iso {r["sr"] + r["so"]:.2f} ppm; D_SR {r["sr"] - r["nr"]:.3f} ppm; D_SO {r["so"]:.3f} ppm')
    print(f' D_SO perp {so_x:.3f} par {so_z:.3f} ppm')
    print(f' D_SO iso parts: FC {fc_iso:.3f} SD {sd_iso:.3f} rest {r["so"] - fc_iso - sd_iso:.3f} ppm')
    print(f' d<sigma_x delta(r_H)>/dB_x = {part(D[2], fc[0]) / (PPM * 4 * np.pi / 3):.5f} au; '
          f'pi splitting {(lev[2:].mean() - lev[:2].mean()) * EV:.4f} eV')
    print(f' uncoupled perp: third order {sos:.3f}, finite diff {fd:.3f}, '
          f'all orders {uncoupled(1.0) - uncoupled(0.0):.3f} ppm')
    if sym == 'F':
        y_op = one.derivs(one.tensors(1, B_OP), False, True)[1]
        comp = lambda h, k: 0.5 * np.einsum('ts,sptq->pq', sig[k + 1], to_mo(h).reshape(2, n, 2, n))
        contact = comp(nr2[0][1], 0) + comp(y_op, 1) + comp(nr2[2][1], 2)
        assert abs(contact - 4 * np.pi * delta).max() < 1e-6 * abs(4 * np.pi * delta).max()
        pi_ix = np.ix_(*[[no - 2, no - 1, n + no - 2, n + no - 1]] * 2)
        bp = spin_part(spin_sum(M0[1], True)) / (4 * c * c)
        ratio = np.ptp(np.linalg.eigvalsh(to_mo(bare)[pi_ix])) / np.ptp(np.linalg.eigvalsh(to_mo(bp)[pi_ix]))
        assert abs(ratio - 1) < 0.03
        one_h = OneElectron(mol, aux, mol.atom_coord(1))
        s_h = scalar_shielding(mf_nr, eri, one_h, {k: one_h.derivs(one_h.tensors(k, B_OP), False, False) for k in M})
        moved, left = s_h[2] - s_nr[2], iso(*s_h[:2]) - r['nr']
        assert abs(left) < 0.15 * abs(moved)   # residue is basis-set incompleteness
        print(f' X2C/Breit-Pauli pi splitting ratio {ratio:.4f} (dimensionless)')
        print(f' origin F -> H: diamagnetic change {moved:.2f} ppm, total change {left:.2f} ppm')
    if sym == 'Cl':
        ref = sfx2c1e.SpinFreeX2CHelper(mol).get_hcore()
        assert np.allclose(one.Kinv.T @ h_sf @ one.Kinv, ref, rtol=1e-6, atol=1e-5)
        ref2 = eigh(x2c.SpinorX2CHelper(mol).get_hcore(), mol.intor('int1e_ovlp_spinor'))[0]
        assert np.allclose(np.linalg.eigvalsh(h_2c)[:40], ref2[:40], rtol=1e-6, atol=1e-6)
    if sym == 'I':
        so_p = iso(shield(D[4], pauli[0]) - ref_x, shield(D[5], pauli[2]) - ref_z)
        assert abs(so_p - r['so']) < 0.1 * abs(r['so'])
        print(f' D_SO iso with Pauli spin operators {so_p:.3f} ppm')

so = [out[s]['so'] for s in DATA]
assert 0 < so[0] < so[1] < so[2] < so[3]
assert all(abs(r['sr'] - r['nr']) < 1.5 for r in out.values())
for s in ('Br', 'I'):
    r = out[s]
    assert r['so'] > 5 * abs(r['sr'] - r['nr'])
    print(f'H{s}: D_SO/|D_SR| = {r["so"] / abs(r["sr"] - r["nr"]):.1f}; FC share {r["fc"] / r["so"]:.2f}')
assert out['I']['fc'] > 0.75 * out['I']['so'] and abs(out['I']['z']) < 0.35 * out['I']['x']
for s in ('Cl', 'Br', 'I'):
    f, r = out['F'], out[s]
    print(f'shift sigma(HF)-sigma(H{s}): NR {f["nr"] - r["nr"]:.2f} SR {f["sr"] - r["sr"]:.2f} '
          f'2c {f["sr"] + f["so"] - r["sr"] - r["so"]:.2f} ppm')
print('every check passed')
```

It prints:

```
c = 137.035999 au; alpha^2*1e6 = 53.2514 ppm; SCF field B = 0.002 au
HF: R = 0.92 angstrom, 60 basis functions, 55 response orbitals
 NR perp 18.77 par 43.85 iso 27.13 ppm
 SR perp 18.80 par 43.83 iso 27.14 ppm; finite field perp 18.82 par 43.83 ppm
 SR parallel paramagnetic 0.000 ppm; largest occ-virt hB_z element 7.2e-05 au
 2c iso 27.28 ppm; D_SR 0.014 ppm; D_SO 0.137 ppm
 D_SO perp 0.208 par -0.003 ppm
 D_SO iso parts: FC 0.127 SD 0.013 rest -0.002 ppm
 d<sigma_x delta(r_H)>/dB_x = 0.00089 au; pi splitting 0.0352 eV
 uncoupled perp: third order 0.033, finite diff 0.033, all orders 0.033 ppm
 X2C/Breit-Pauli pi splitting ratio 0.9973 (dimensionless)
 origin F -> H: diamagnetic change 92.20 ppm, total change 2.67 ppm
HCl: R = 1.27 angstrom, 63 basis functions, 50 response orbitals
 NR perp 21.18 par 45.88 iso 29.42 ppm
 SR perp 21.23 par 45.84 iso 29.43 ppm; finite field perp 21.25 par 45.84 ppm
 SR parallel paramagnetic 0.000 ppm; largest occ-virt hB_z element 3.4e-04 au
 2c iso 30.27 ppm; D_SR 0.018 ppm; D_SO 0.839 ppm
 D_SO perp 1.254 par 0.007 ppm
 D_SO iso parts: FC 0.800 SD 0.041 rest -0.002 ppm
 d<sigma_x delta(r_H)>/dB_x = 0.00542 au; pi splitting 0.0694 eV
 uncoupled perp: third order 0.163, finite diff 0.163, all orders 0.162 ppm
HBr: R = 1.41 angstrom, 77 basis functions, 57 response orbitals
 NR perp 19.48 par 49.35 iso 29.44 ppm
 SR perp 19.60 par 49.10 iso 29.43 ppm; finite field perp 19.61 par 49.10 ppm
 SR parallel paramagnetic 0.000 ppm; largest occ-virt hB_z element 2.1e-03 au
 2c iso 34.26 ppm; D_SR -0.003 ppm; D_SO 4.825 ppm
 D_SO perp 7.351 par -0.228 ppm
 D_SO iso parts: FC 4.615 SD 0.186 rest 0.023 ppm
 d<sigma_x delta(r_H)>/dB_x = 0.03184 au; pi splitting 0.2746 eV
 uncoupled perp: third order 0.858, finite diff 0.858, all orders 0.851 ppm
HI: R = 1.61 angstrom, 86 basis functions, 56 response orbitals
 NR perp 18.68 par 52.41 iso 29.92 ppm
 SR perp 18.83 par 51.78 iso 29.82 ppm; finite field perp 18.82 par 51.78 ppm
 SR parallel paramagnetic 0.000 ppm; largest occ-virt hB_z element 4.4e-03 au
 2c iso 45.35 ppm; D_SR -0.108 ppm; D_SO 15.529 ppm
 D_SO perp 24.633 par -2.678 ppm
 D_SO iso parts: FC 14.901 SD 0.486 rest 0.142 ppm
 d<sigma_x delta(r_H)>/dB_x = 0.10705 au; pi splitting 0.5544 eV
 uncoupled perp: third order 2.419, finite diff 2.419, all orders 2.370 ppm
 D_SO iso with Pauli spin operators 15.541 ppm
HBr: D_SO/|D_SR| = 1656.3; FC share 0.96
HI: D_SO/|D_SR| = 144.3; FC share 0.96
shift sigma(HF)-sigma(HCl): NR -2.29 SR -2.29 2c -2.99 ppm
shift sigma(HF)-sigma(HBr): NR -2.31 SR -2.29 2c -6.98 ppm
shift sigma(HF)-sigma(HI): NR -2.79 SR -2.67 2c -18.06 ppm
every check passed
```
